# Why an insulating trench bottom charges positively under plasma exposure: a program that tests the result

```python
"""Electron shading in an insulating trench.

Result under test: with equal electron and ion fluxes at the mouth, the
trench bottom charges to the unique potential V (relative to the top surface)
at which equal fractions of electrons and ions reach it directly.

Symbols: A = depth/width; Te = electron temperature; Ti = transverse ion
temperature; E1, E2 = limits of a uniform ion energy distribution at the mouth.
Energies are in eV, potentials in V. Trajectory tests use width = mass = 1.
The potential inside the trench is prescribed as linear in depth, which holds
the whole mouth at the top-surface potential. With an open mouth the field
would differ there and the balance potential would be lower.
Walls absorb particles.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

rng = np.random.default_rng(271828)
Te, Ti, E1, E2 = 4.0, 0.2, 20.0, 60.0
width_nm, depth_nm, film_nm = 100.0, 200.0, 200.0
kappa, flux = 2.5, 5.0e15  # relative permittivity; particles/(cm^2 s)
A = depth_nm / width_nm
nodes, weights = np.polynomial.legendre.leggauss(160)


def hit_fraction(q):
    """Mean hit fraction for Gaussian sideways displacement q*width."""
    return (erf(1 / (np.sqrt(2) * q))
            + q * np.sqrt(2 / np.pi) * np.expm1(-1 / (2 * q**2)))


def electron_fraction(V, aspect=A, temperature=Te):
    s = 3.5 * (nodes + 1)  # s squared is initial normal energy / Te
    q = np.sqrt(2) * aspect / (s + np.sqrt(s**2 + V / temperature))
    return 3.5 * np.sum(weights * 2 * s * np.exp(-s**2) * hit_fraction(q))


def ion_fraction(V, aspect=A, transverse=Ti):
    if V >= E2:
        return 0.0
    low, high = np.sqrt(max(E1 - V, 0)), np.sqrt(E2 - V)
    r = low + 0.5 * (high - low) * (nodes + 1)  # root of final energy
    q = aspect * np.sqrt(2 * transverse) / (np.sqrt(V + r**2) + r)
    integral = np.sum(weights * 2 * r * hit_fraction(q))
    return 0.5 * (high - low) * integral / (E2 - E1)


def balance(aspect=A, temperature=Te):
    return brentq(lambda V: ion_fraction(V, aspect)
                  - electron_fraction(V, aspect, temperature), 0, E2)


def fly(vx, vz, acceleration, aspect, step):
    """Step trajectories; return fractions at bottom, walls and mouth."""
    total = len(vx)
    x, z = rng.random(total), np.zeros(total)
    speed = np.sqrt(vx**2 + vz**2 + 2 * max(acceleration, 0) * aspect)
    dt = step / speed
    fate = np.zeros(3)
    for _ in range(20000):
        xn = x + vx * dt
        zn = z + vz * dt + 0.5 * acceleration * dt**2
        at_bottom, at_mouth = zn >= aspect, zn < 0
        outside = (xn < 0) | (xn > 1)
        with np.errstate(divide="ignore", invalid="ignore"):
            when_wall = np.where(vx > 0, 1 - x, x) / (np.abs(vx) * dt)
            when_end = np.where(at_bottom, (aspect - z) / (zn - z),
                                np.where(at_mouth, z / (z - zn), np.inf))
        wall = outside & (when_wall < when_end)
        fate += [np.sum(at_bottom & ~wall), np.sum(wall),
                 np.sum(at_mouth & ~wall)]
        keep = ~(outside | at_bottom | at_mouth)
        if not keep.any():
            break
        x, z, vx, dt = xn[keep], zn[keep], vx[keep], dt[keep]
        vz = vz[keep] + acceleration * dt
    assert fate.sum() == total
    return fate / total


def fly_electrons(V, count, step=0.02, aspect=A):
    vx = np.sqrt(Te) * rng.standard_normal(count)
    vz = np.sqrt(2 * Te * rng.exponential(size=count))
    return fly(vx, vz, V / aspect, aspect, step)


def fly_ions(V, count, step=0.02, aspect=A, transverse=Ti):
    vx = np.sqrt(transverse) * rng.standard_normal(count)
    vz = np.sqrt(2 * rng.uniform(E1, E2, count))
    return fly(vx, vz, -V / aspect, aspect, step)


# A retarding barrier leaves the shape of a Maxwellian flux unchanged.
def flux_above(energy):
    return quad(lambda v: v * np.exp(-v**2 / 2), np.sqrt(2 * energy), 12)[0]


for remaining in (0.3, 1.0, 2.5):
    ratio = flux_above(3 + remaining) / flux_above(3)
    assert abs(ratio - np.exp(-remaining)) < 1e-7

# Average over entry point and Gaussian displacement by direct quadrature.
for q in (0.1, 0.7, 3.0):
    direct = 2 * quad(lambda s: (1 - s) * np.exp(-s**2 / (2 * q**2))
                      / (q * np.sqrt(2 * np.pi)), 0, 1, epsabs=1e-11)[0]
    assert abs(direct - hit_fraction(q)) < 1e-8

# Isotropic limit: velocity integral, closed form and 3D rays must agree.
count = 200000
for aspect in (0.5, 2.0, 5.0):
    closed = np.sqrt(1 + aspect**2) - aspect
    assert abs(electron_fraction(0, aspect) - closed) < 1e-5
    cosine = np.sqrt(1 - rng.random(count))
    tangent = np.sqrt(1 - cosine**2) / cosine
    landing = rng.random(count) + aspect * tangent * np.cos(
        2 * np.pi * rng.random(count))
    rays = np.mean((landing > 0) & (landing < 1))
    assert abs(rays - closed) < 0.006  # over five sampling deviations

# Full trajectories against the transit-time formulas, with turned ions.
for aspect, V in ((2.0, 0.0), (2.0, 15.0), (2.0, 40.0), (5.0, 45.0)):
    e_fate = fly_electrons(V, 60000, aspect=aspect)
    i_fate = fly_ions(V, 60000, aspect=aspect)
    assert abs(e_fate[0] - electron_fraction(V, aspect)) < 0.010
    assert abs(i_fate[0] - ion_fraction(V, aspect)) < 0.010

# Opposite monotonic responses give a single crossing.
voltages = np.linspace(0, E2, 121)
Pe = np.array([electron_fraction(V) for V in voltages])
Pi = np.array([ion_fraction(V) for V in voltages])
assert np.all(np.diff(Pe) > 0) and np.all(np.diff(Pi) < 0)
assert Pi[0] > Pe[0] and Pi[-1] < Pe[-1]
V_star = balance()

# Charge the bottom with individual particles from below and above balance.
simulated = []
for start in (0.0, E2):
    V, history = start, []
    for batch in range(90):
        arrived_i = fly_ions(V, 1000, step=0.08)[0]
        arrived_e = fly_electrons(V, 1000, step=0.08)[0]
        V += 10 * (arrived_i - arrived_e)
        history.append(V)
    simulated.append(np.mean(history[30:]))
    assert abs(simulated[-1] - V_star) < 0.8  # finite-particle noise

# Separate electron attraction from ion retardation.
V_attraction = brentq(lambda V: electron_fraction(V) - ion_fraction(0),
                      0, 1e6)
V_retardation = brentq(lambda V: ion_fraction(V) - electron_fraction(0),
                       0, E2)
assert V_attraction > E2 and V_star < V_retardation < E2
assert electron_fraction(E1) < ion_fraction(E1)

# Sufficiently large sideways ion energy reverses the initial sign.
Ti_reverse = brentq(lambda T: ion_fraction(0, transverse=T)
                    - electron_fraction(0), Ti, 1000)
hot_ions = fly_ions(0, 60000, transverse=2 * Ti_reverse)[0]
assert hot_ions < electron_fraction(0) - 0.01

aspects = (0.5, 1.0, 2.0, 4.0, 8.0)
V_aspects = [balance(aspect=a) for a in aspects]
assert np.all(np.diff(V_aspects) > 0) and min(V_aspects) > E1
temperatures = (2.0, 4.0, 8.0)
V_temperatures = [balance(temperature=T) for T in temperatures]
assert np.all(np.diff(V_temperatures) > 0)

# Wall arrivals at bottom balance.
e_fate = fly_electrons(V_star, 100000)
i_fate = fly_ions(V_star, 100000)
assert e_fate[1] > i_fate[1] + 0.01

# Gaussian charge and charging time, checked by SI time integration.
# Uniform fields in film and trench are assumed; field crowding under a narrow
# trench makes the true capacitance, charge and charging time larger.
statvolt = const.c * 1e-6  # volts per statvolt
charge_esu = const.e * const.c * 10
film_cm, depth_cm = film_nm * 1e-7, depth_nm * 1e-7
C_gauss = (kappa / film_cm + 1 / depth_cm) / (4 * np.pi)
areal_charge = C_gauss * V_star / statvolt / charge_esu
time_integral = quad(lambda V: 1 / (ion_fraction(V) - electron_fraction(V)),
                     0, 0.9 * V_star, points=[E1], epsabs=1e-7)[0]
time_90 = C_gauss * time_integral / (statvolt * charge_esu * flux)
C_si = const.epsilon_0 * (kappa / (film_nm * 1e-9)
                          + 1 / (depth_nm * 1e-9))
rate = const.e * flux * 1e4 / C_si
solution = solve_ivp(lambda t, y: [rate * (ion_fraction(y[0])
                                           - electron_fraction(y[0]))],
                     (0, time_90), [0.0], rtol=1e-7, atol=1e-7,
                     max_step=time_90 / 50)
assert solution.success
assert abs(solution.y[0, -1] - 0.9 * V_star) < 1e-3
film_field = V_star / film_cm / 1e6

print(f"trench width: {width_nm:.0f} nm")
print(f"trench depth: {depth_nm:.0f} nm")
print(f"aspect ratio: {A:.1f}")
print(f"electron temperature: {Te:.1f} eV")
print(f"transverse ion temperature: {Ti:.1f} eV")
print(f"ion energy limits: {E1:.0f} to {E2:.0f} eV")
angle = np.degrees(np.arctan(np.sqrt(Ti / (E1 + E2))))
print(f"ion angle scale at mean energy: {angle:.2f} degrees")
print(f"electron fraction at 0 V: {electron_fraction(0):.4f}")
print(f"ion fraction at 0 V: {ion_fraction(0):.4f}")
print(f"electron fraction at {E1:.0f} V: {electron_fraction(E1):.4f}")
print(f"ion fraction at {E1:.0f} V: {ion_fraction(E1):.4f}")
print(f"balance potential: {V_star:.2f} V")
print(f"balance potential: {V_star / statvolt:.4f} statvolt")
print(f"electron fraction at balance: {electron_fraction(V_star):.4f}")
print(f"ion fraction at balance: {ion_fraction(V_star):.4f}")
print(f"ions with energy below eV*: {(V_star - E1) / (E2 - E1):.4f}")
print(f"particle charging from 0 V, mean: {simulated[0]:.1f} V")
print(f"particle charging from {E2:.0f} V, mean: {simulated[1]:.1f} V")
print(f"balance with ion fraction frozen: {V_attraction:.0f} V")
print(f"balance with electron fraction frozen: {V_retardation:.2f} V")
print(f"transverse Ti for zero initial charging: {Ti_reverse:.1f} eV")
for aspect, V in zip(aspects, V_aspects):
    print(f"A={aspect:.1f}: V*={V:.2f} V, "
          f"common fraction={electron_fraction(V, aspect):.3f}")
for temperature, V in zip(temperatures, V_temperatures):
    print(f"Te={temperature:.1f} eV, A={A:.1f}: V*={V:.2f} V")
print(f"electrons striking walls at balance: {e_fate[1]:.3f}")
print(f"ions striking walls at balance: {i_fate[1]:.3f}")
print(f"ions returning through mouth at balance: {i_fate[2]:.3f}")
print(f"remaining film thickness: {film_nm:.0f} nm")
print(f"film relative permittivity: {kappa:.1f}")
print(f"incident flux of each species: {flux:.1e} cm^-2 s^-1")
print(f"capacitance per area: {C_gauss:.4e} cm^-1 (Gaussian)")
print(f"stored elementary charges: {areal_charge:.3e} cm^-2")
print(f"average field across remaining film: {film_field:.3f} MV/cm")
print(f"time to 90 percent of V*: {time_90 * 1e3:.3f} ms")
print("finished without a failed check")
```

Running it gives:

```
trench width: 100 nm
trench depth: 200 nm
aspect ratio: 2.0
electron temperature: 4.0 eV
transverse ion temperature: 0.2 eV
ion energy limits: 20 to 60 eV
ion angle scale at mean energy: 2.86 degrees
electron fraction at 0 V: 0.2361
ion fraction at 0 V: 0.9174
electron fraction at 20 V: 0.4180
ion fraction at 20 V: 0.8971
balance potential: 38.00 V
balance potential: 0.1268 statvolt
electron fraction at balance: 0.4936
ion fraction at balance: 0.4936
ions with energy below eV*: 0.4501
particle charging from 0 V, mean: 38.1 V
particle charging from 60 V, mean: 37.8 V
balance with ion fraction frozen: 2793 V
balance with electron fraction frozen: 49.43 V
transverse Ti for zero initial charging: 52.4 eV
A=0.5: V*=25.57 V, common fraction=0.839
A=1.0: V*=30.54 V, common fraction=0.699
A=2.0: V*=38.00 V, common fraction=0.494
A=4.0: V*=45.13 V, common fraction=0.294
A=8.0: V*=49.27 V, common fraction=0.158
Te=2.0 eV, A=2.0: V*=34.42 V
Te=4.0 eV, A=2.0: V*=38.00 V
Te=8.0 eV, A=2.0: V*=41.21 V
electrons striking walls at balance: 0.506
ions striking walls at balance: 0.183
ions returning through mouth at balance: 0.321
remaining film thickness: 200 nm
film relative permittivity: 2.5
incident flux of each species: 5.0e+15 cm^-2 s^-1
capacitance per area: 1.3926e+04 cm^-1 (Gaussian)
stored elementary charges: 3.675e+12 cm^-2
average field across remaining film: 1.900 MV/cm
time to 90 percent of V*: 1.840 ms
finished without a failed check
```
